**Noise-made compensation in Arrhenius fits**

Repeated fits of one activated rate, differing only by independent noise of equal size in ln B, place the fitted ln A and E near a line whose population slope is the mean of x = 1/(k_B T), so the apparent isokinetic temperature is the harmonic mean measurement temperature. Here A is the prefactor, E the activation energy and sigma the standard deviation of the error in ln B, where B is the parabolic rate constant of dry silicon oxidation with rough typical parameters. The program fits simulated rates by least squares and asserts that the slope, correlation, error band and Student sampling law agree with their formulas. It also asserts the false-alarm rate of an F test for identical runs, and the slopes expected with a real energy spread, true compensation, unequal noise and furnace temperature offsets. In the twelve-run example the line has r = 0.998 and an apparent isokinetic temperature of 1279 K, against a harmonic mean of 1269 K, although all runs share the same A and E. The F test finds no excess spread in that example (p = 0.82), while it detects the real energy spread of 0.20 eV in 97 % of simulated sets with a hypothetical true compensation at 900 K; for independent Gaussian errors of equal size, a large F is evidence that runs differ, not that they compensate. Among the neglected effects, at the sizes assumed here and combined with the example's noise, the largest shift comes from a real energy spread of 0.03 eV at constant A, which moves the apparent temperature to 1417 K.

## Check in Python

```python
"""
Result under test: repeated Arrhenius fits of ONE activated rate, differing only
by independent noise of equal size in ln B, give points (E_fit, lnA_fit) on a
line whose population slope is the mean of x = 1/(kB T). The apparent isokinetic
temperature is therefore the harmonic mean measurement temperature.
Symbols: B rate constant (nm^2/min), A its prefactor, E activation energy (eV),
x inverse thermal energy (1/eV), sigma standard deviation of the error in ln B.
Example: parabolic constant of dry silicon oxidation, rough typical parameters.
All rate data are simulated; least-squares fits are compared with the formulas.
"""
import numpy as np
from scipy import constants, stats, optimize

kB = constants.k / constants.e
rng = np.random.default_rng(2024)

T = np.array([1173.0, 1223.0, 1273.0, 1323.0, 1373.0])
E_true, A_true, sigma, runs = 1.2, 1.0e7, 0.10, 12
lnA_true = np.log(A_true)
x = 1 / (kB * T)
n = len(x)
xbar = x.mean()
d = x - xbar
S = np.sum(d**2)
m2, m3 = np.mean(d**2), np.mean(d**3)
T_h = 1 / (kB * xbar)
s_E = sigma / np.sqrt(S)


def fit(lnB, weights=None):
    """Least-squares E and lnA for every row of lnB."""
    root = np.ones(n) if weights is None else np.sqrt(weights)
    design = np.column_stack([np.ones(n), -x])
    solver = np.linalg.pinv(design * root[:, None]) * root
    coef = lnB @ solver.T
    return coef[..., 1], coef[..., 0]


def line_slope(u, v):
    """Slope of v regressed on u along the last axis."""
    du = u - u.mean(axis=-1, keepdims=True)
    dv = v - v.mean(axis=-1, keepdims=True)
    return np.sum(du * dv, axis=-1) / np.sum(du**2, axis=-1)


def spread_ratio(lnB):
    """Spread of fitted E relative to that expected from fit residuals."""
    E, lnA = fit(lnB)
    residual = lnB - lnA[..., None] + E[..., None] * x
    N = lnB.shape[-2]
    noise_var = np.sum(residual**2, axis=(-2, -1)) / (N * (n - 2))
    return E.var(axis=-1, ddof=1) * S / noise_var


def to_kelvin(slope):
    return 1 / (kB * slope)


# Large population of identical runs
many = 200000
clean = lnA_true - E_true * x
lnB = clean + sigma * rng.standard_normal((many, n))
E, lnA = fit(lnB)
slope_pop = line_slope(E, lnA)
rho = 1 / np.sqrt(1 + m2 / xbar**2)
rho_sim = np.corrcoef(E, lnA)[0, 1]
inverse_slope = xbar + m2 / xbar
assert abs(slope_pop - xbar) < 0.006
assert abs(E.std() / s_E - 1) < 0.01
assert abs((1 - rho_sim) / (1 - rho) - 1) < 0.03
assert abs(1 / line_slope(lnA, E) - inverse_slope) < 0.006
lnB_at_Th = lnA - xbar * E
assert abs(np.corrcoef(E, lnB_at_Th)[0, 1]) < 5 / np.sqrt(many)
for x_test in (0.0, 7.0, xbar, 11.0):
    expected = np.sqrt(sigma**2 / n + (x_test - xbar)**2 * s_E**2)
    assert abs(np.std(lnA - x_test * E) / expected - 1) < 0.01

# Many experiments of twelve runs: sampling law, at two very different noises
experiments = 40000
t95 = stats.t.ppf(0.975, runs - 1)
half = np.sqrt(m2 / (runs - 1)) * t95
F_crit = stats.f.ppf(0.95, runs - 1, runs * (n - 2))
for noise, energy in ((sigma, E_true), (0.02, 2.0)):
    data = lnA_true - energy * x + noise * rng.standard_normal(
        (experiments, runs, n))
    b = line_slope(*fit(data))
    assert abs(b.mean() - xbar) < 0.006
    assert abs(b.std() / np.sqrt(m2 / (runs - 3)) - 1) < 0.025
    coverage = np.mean(abs(b - xbar) < half)
    false_alarm = np.mean(spread_ratio(data) > F_crit)
    assert abs(coverage - 0.95) < 0.006
    assert abs(false_alarm - 0.05) < 0.006
    if noise == sigma:
        coverage_example, alarm_example = coverage, false_alarm

# A random rate factor common to each run
omega = 0.05
data = clean + sigma * rng.standard_normal((experiments, runs, n))
data += omega * rng.standard_normal((experiments, runs, 1))
b = line_slope(*fit(data))
widening = np.sqrt(1 + n * omega**2 / sigma**2)
assert abs(b.mean() - xbar) < 0.008
assert abs(b.std() / (widening * np.sqrt(m2 / (runs - 3))) - 1) < 0.025

# Real spread of E, first with constant A, then with true compensation


def mixed_slope(beta, tau):
    return (xbar * s_E**2 + beta * tau**2) / (s_E**2 + tau**2)


tau_small, tau_large, T_comp = 0.03, 0.20, 900.0
beta_comp = 1 / (kB * T_comp)


def varied_runs(beta, tau, shape):
    shift = tau * rng.standard_normal(shape + (1,))
    noise = sigma * rng.standard_normal(shape + (n,))
    return clean + shift * (beta - x) + noise


b_const = line_slope(*fit(varied_runs(0.0, tau_small, (many,))))
assert abs(b_const - mixed_slope(0.0, tau_small)) < 0.03
real = varied_runs(beta_comp, tau_large, (many,))
E, lnA = fit(real)
b_comp = line_slope(E, lnA)
assert abs(b_comp - mixed_slope(beta_comp, tau_large)) < 0.02
residual = real - lnA[:, None] + E[:, None] * x
s2_est = np.sum(residual**2) / (many * (n - 2)) / S
cov = np.cov(E, lnA)
beta_corrected = (cov[0, 1] - xbar * s2_est) / (cov[0, 0] - s2_est)
assert abs(beta_corrected - beta_comp) < 0.03
power = np.mean(spread_ratio(
    varied_runs(beta_comp, tau_large, (experiments, runs))) > F_crit)
assert power > 0.8

# Noise that is larger at low temperature
sig_i = sigma * 2 ** np.linspace(0.5, -0.5, n)
uneven = clean + sig_i * rng.standard_normal((many, n))
slope_uneven = xbar - m2 * np.sum(d * sig_i**2) / np.sum(d**2 * sig_i**2)
assert abs(line_slope(*fit(uneven)) - slope_uneven) < 0.008
w = 1 / sig_i**2
x_weighted = np.sum(w * x) / np.sum(w)
assert abs(line_slope(*fit(uneven, w)) - x_weighted) < 0.008

# Furnace temperature offset common to each run
dT = 3.0
p = 2 * xbar + m3 / m2
slope_offset = (xbar**2 - m2 + xbar * m3 / m2) / p
offsets = np.linspace(-6, 6, 41)[:, None]
b_offset = line_slope(*fit(lnA_true - E_true / (kB * (T + offsets))))
assert abs(b_offset / slope_offset - 1) < 1e-3
s_offset = E_true * kB * dT * p
slope_both = (xbar * s_E**2 + slope_offset * s_offset**2) / (
    s_E**2 + s_offset**2)
offsets = dT * rng.standard_normal((many, 1))
both = lnA_true - E_true / (kB * (T + offsets))
both = both + sigma * rng.standard_normal((many, n))
assert abs(line_slope(*fit(both)) - slope_both) < 0.007
point_noise = E_true * dT / (kB * T_h**2)

# A factor T in the prefactor moves every fitted energy by the same amount
common_shift = fit(np.log(T))[0]
assert abs(common_shift / (kB * T_h) - 1) < 0.02

# One worked data set of twelve runs
example = clean + sigma * np.random.default_rng(1).standard_normal((runs, n))
E12, lnA12 = fit(example)
line = stats.linregress(E12, lnA12)
centred = stats.linregress(E12, lnA12 - xbar * E12)
F12 = spread_ratio(example)
p12 = stats.f.sf(F12, runs - 1, runs * (n - 2))
crossing = optimize.minimize_scalar(
    lambda q: np.var(lnA12 - q * E12), bounds=(1, 30), method="bounded",
    options={"xatol": 1e-9})
assert abs(crossing.x - line.slope) < 1e-4

print(f"inputs: E = {E_true} eV, A = {A_true:.1e} nm^2/min, "
      f"sigma(ln B) = {sigma}, runs = {runs}")
for i in range(n):
    print(f"T = {T[i]:.0f} K: x = {x[i]:.4f} 1/eV, true B = "
          f"{np.exp(clean[i]):.1f}, run 1 B = {np.exp(example[0, i]):.1f} nm^2/min")
print(f"mean x = {xbar:.4f} 1/eV; harmonic mean T = {T_h:.1f} K")
print(f"arithmetic mean T = {T.mean():.1f} K")
print(f"S = {S:.4f} 1/eV^2; rms width of x = {np.sqrt(m2):.4f} 1/eV")
print(f"true ln(A/(nm^2/min)) = {lnA_true:.3f}")
print(f"predicted sd of fitted E = {s_E:.4f} eV")
print(f"predicted sd of fitted ln A = "
      f"{np.sqrt(sigma**2/n + xbar**2*s_E**2):.3f}")
print(f"predicted sd of fitted ln B at harmonic mean T = {sigma/np.sqrt(n):.4f}")
print(f"correlation: formula {rho:.5f}, simulation {rho_sim:.5f}")
print(f"population slope, simulation = {slope_pop:.4f} 1/eV")
print(f"T from inverse regression = {to_kelvin(inverse_slope):.1f} K")
for j in range(runs):
    print(f"run {j+1}: fitted E = {E12[j]:.3f} eV, ln A = {lnA12[j]:.3f}")
print(f"12 runs: E from {E12.min():.3f} to {E12.max():.3f} eV; "
      f"A ratio max/min = {np.exp(np.ptp(lnA12)):.1f}")
print(f"12 runs: slope = {line.slope:.3f} 1/eV, intercept = "
      f"{line.intercept:.3f}, r = {line.rvalue:.5f}")
print(f"12 runs: naive p of the line = {line.pvalue:.1e}")
print(f"12 runs: apparent isokinetic T = {to_kelvin(line.slope):.1f} K")
print(f"predicted 95% range = {to_kelvin(xbar+half):.1f} to "
      f"{to_kelvin(xbar-half):.1f} K; t quantile = {t95:.3f}")
print(f"simulated coverage of that range = {100*coverage_example:.1f} %")
print(f"12 runs: F = {F12:.3f}, 5% limit = {F_crit:.3f}, p = {p12:.3f}")
print(f"12 runs: ln B at harmonic mean T against E: r = "
      f"{centred.rvalue:.3f}, p = {centred.pvalue:.3f}")
print(f"F test false-alarm rate, noise alone = {100*alarm_example:.1f} %")
print(f"true compensation: T = {T_comp:.0f} K, E spread = {tau_large:.2f} eV")
print(f"  raw line T = {to_kelvin(b_comp):.1f} K, noise-corrected T = "
      f"{to_kelvin(beta_corrected):.1f} K")
print(f"  F test detection rate with 12 runs = {100*power:.1f} %")
print(f"neglected: real E spread {tau_small} eV, constant A: T = "
      f"{to_kelvin(mixed_slope(0.0, tau_small)):.1f} K")
print(f"neglected: noise {sig_i[0]:.3f} (cold) to {sig_i[-1]:.3f} (hot): T = "
      f"{to_kelvin(slope_uneven):.1f} K; weighted fit {to_kelvin(x_weighted):.1f} K")
print(f"neglected: run offset {dT:.0f} K: E spread = {s_offset:.4f} eV, "
      f"T with noise = {to_kelvin(slope_both):.1f} K")
print(f"  run offsets alone would give T = {to_kelvin(slope_offset):.1f} K")
print(f"neglected: independent {dT:.0f} K errors add {point_noise:.4f} to ln B")
print(f"neglected: run rate factor {100*omega:.0f} % widens slope range by "
      f"{widening:.3f}")
print(f"  its 95% range = {to_kelvin(xbar+widening*half):.1f} to "
      f"{to_kelvin(xbar-widening*half):.1f} K")
print(f"neglected: factor T in prefactor shifts every E by {common_shift:.4f} eV")
print("all tests passed")
```

Printed output:

```
inputs: E = 1.2 eV, A = 1.0e+07 nm^2/min, sigma(ln B) = 0.1, runs = 12
T = 1173 K: x = 9.8930 1/eV, true B = 69.9, run 1 B = 72.3 nm^2/min
T = 1223 K: x = 9.4886 1/eV, true B = 113.5, run 1 B = 123.2 nm^2/min
T = 1273 K: x = 9.1159 1/eV, true B = 177.5, run 1 B = 183.5 nm^2/min
T = 1323 K: x = 8.7714 1/eV, true B = 268.4, run 1 B = 235.6 nm^2/min
T = 1373 K: x = 8.4519 1/eV, true B = 393.8, run 1 B = 431.1 nm^2/min
mean x = 9.1442 1/eV; harmonic mean T = 1269.1 K
arithmetic mean T = 1273.0 K
S = 1.2984 1/eV^2; rms width of x = 0.5096 1/eV
true ln(A/(nm^2/min)) = 16.118
predicted sd of fitted E = 0.0878 eV
predicted sd of fitted ln A = 0.804
predicted sd of fitted ln B at harmonic mean T = 0.0447
correlation: formula 0.99845, simulation 0.99843
population slope, simulation = 9.1434 1/eV
T from inverse regression = 1265.1 K
run 1: fitted E = 1.170 eV, ln A = 15.864
run 2: fitted E = 1.216 eV, ln A = 16.287
run 3: fitted E = 1.152 eV, ln A = 15.662
run 4: fitted E = 1.128 eV, ln A = 15.442
run 5: fitted E = 1.094 eV, ln A = 15.135
run 6: fitted E = 1.330 eV, ln A = 17.269
run 7: fitted E = 1.200 eV, ln A = 16.181
run 8: fitted E = 1.182 eV, ln A = 15.933
run 9: fitted E = 1.256 eV, ln A = 16.573
run 10: fitted E = 1.257 eV, ln A = 16.662
run 11: fitted E = 1.237 eV, ln A = 16.471
run 12: fitted E = 1.185 eV, ln A = 15.945
12 runs: E from 1.094 to 1.330 eV; A ratio max/min = 8.4
12 runs: slope = 9.074 1/eV, intercept = 5.224, r = 0.99822
12 runs: naive p of the line = 1.4e-13
12 runs: apparent isokinetic T = 1278.8 K
predicted 95% range = 1223.8 to 1317.8 K; t quantile = 2.201
simulated coverage of that range = 95.2 %
12 runs: F = 0.601, 5% limit = 2.067, p = 0.816
12 runs: ln B at harmonic mean T against E: r = -0.128, p = 0.693
F test false-alarm rate, noise alone = 5.1 %
true compensation: T = 900 K, E spread = 0.20 eV
  raw line T = 944.2 K, noise-corrected T = 900.1 K
  F test detection rate with 12 runs = 97.2 %
neglected: real E spread 0.03 eV, constant A: T = 1417.4 K
neglected: noise 0.141 (cold) to 0.071 (hot): T = 1299.6 K; weighted fit 1302.6 K
neglected: run offset 3 K: E spread = 0.0057 eV, T with noise = 1271.7 K
  run offsets alone would give T = 2537.7 K
neglected: independent 3 K errors add 0.0259 to ln B
neglected: run rate factor 5 % widens slope range by 1.500
  its 95% range = 1202.4 to 1343.6 K
neglected: factor T in prefactor shifts every E by 0.1092 eV
all tests passed
```
